# Two short doses, one limit cycle: comments on a ZnO spatial reactor

**The setting.** A substrate circulates at 0.4 m/s around a loop of 200 mm. In each lap it crosses one zone with a zinc precursor (dose A), a purge, one zone with an oxygen source (dose B), and a second purge. Each dosing zone is 20 mm long, so each dose lasts 50.0 ms. Both doses are too short to finish their half-reactions.

**The question.** One condition at a time is changed: the partial pressure of A, that of B, the speed, the order of the two reaction rates, or the starting surface. In which direction does the growth per cycle (GPC) respond, and by how much?

**The line under comment.** If dose A converts a fraction $a$ of the free sites and dose B a fraction $b$ of the occupied sites, with $0<a,b<1$, then

$$g\equiv\frac{\mathrm{GPC}}{\mathrm{GPC_{sat}}}=\frac{ab}{a+b-ab},\qquad r=(1-a)(1-b),$$

where $r$ is the factor by which the distance from the limit cycle shrinks in each cycle.

## Comments on the result

**At "sites".** The model has a fixed number of identical sites per area. A free site can bind one zinc atom, which makes it occupied. Dose B turns an occupied site into a free one and completes one ZnO formula unit. Nothing desorbs, and the purges separate the gases completely without changing the surface.

**At "a fraction of the free sites".** The fraction refers to the sites available when the dose begins, not to all sites. First-order kinetics supplies such a fraction. If the free sites decay as $\dot F=-F/\tau_A$ during a dose of length $t$, then $F(t)=F(0)e^{-t/\tau_A}$, and

$$a=1-e^{-x},\quad x=t/\tau_A;\qquad b=1-e^{-y},\quad y=t/\tau_B .$$

Neither $a$ nor $b$ depends on the coverage at the start of the dose. The time constants are assumed: $\tau_A=$ 40 ms and $\tau_B=$ 100 ms. They give $a=$ 0.713 and $b=$ 0.393.

**At "limit cycle".** Let $\theta_n$ be the occupied fraction before dose A of cycle $n=0,1,2,\dots$, and $\phi_n$ the occupied fraction after that dose. Then

$$\phi_n=\theta_n+a(1-\theta_n),\qquad \theta_{n+1}=(1-b)\phi_n=(1-b)a+r\,\theta_n .$$

Setting $\theta_{n+1}=\theta_n=\theta^*$ and using $1-r=a+b-ab$ gives

$$\theta^*=\frac{a(1-b)}{a+b-ab},\qquad \phi^*=\frac{a}{a+b-ab}.$$

The surface does not come to rest. It alternates between $\theta^*=$ 0.524 and $\phi^*=$ 0.864. Subtracting the fixed point from the recursion gives $\theta_n-\theta^*=r^n(\theta_0-\theta^*)$, which is the geometric approach.

**At "growth".** Two quantities could be counted in each cycle: zinc taken up, $u_n=a(1-\theta_n)$, and oxide completed, $v_n=b\phi_n$. They differ by the change in stored zinc, $u_n-v_n=\theta_{n+1}-\theta_n$. On the limit cycle the difference vanishes, and both equal $g$. From a free surface, $\theta_0=0$, they approach $g$ from opposite sides:

$$u_n=g+a\theta^*r^n,\qquad v_n=g\,(1-r^{n+1}).$$

**At the missing product.** The guess $g=ab$ describes the oxide completed in the first cycle on a free surface, here 0.281. The steady value is 0.340, larger by the factor $1/(1-r)$. Zinc sites missed by one dose B remain available to the next one.

**At the denominator.** The reciprocal form is easier to reason with:

$$\frac1g=\frac1a+\frac1b-1 .$$

Since $1/b>1$, it follows that $g<a$, and likewise $g<b$. Differentiation gives the relative responses

$$\frac{\partial\ln g}{\partial\ln a}=\frac ga=1-\theta^*,\qquad \frac{\partial\ln g}{\partial\ln b}=\frac gb=\phi^* .$$

Each dose matters in proportion to the sites it finds ready for it. Here dose A finds 0.476 of the sites free, while dose B finds 0.864 occupied.

**At "exposure".** Inserting the first-order fractions and using $1/(1-e^{-x})=\tfrac12[1+\coth(x/2)]$ turns the result into

$$\frac1g=\frac12\left[\coth\frac x2+\coth\frac y2\right],\qquad r=e^{-(x+y)} .$$

Thus $g$ is the harmonic mean of $\tanh(x/2)$ and $\tanh(y/2)$.

**At "GPC_sat".** The saturated step needs a site density and a volume per formula unit. The site density is assumed to be 8 per nm². The film is taken to have the density of wurtzite ZnO, whose hexagonal cell holds two formula units. With lattice constants 3.25 Å and 5.207 Å (compiled values listed by arXiv:1206.3780), the volume per formula unit is

$$\Omega=\frac{\sqrt3}{4}\,a_{\rm lat}^2c_{\rm lat},$$

or 23.8 Å³. Multiplying by the site density gives $\mathrm{GPC_{sat}}=$ 0.191 nm. The starting condition therefore grows 0.0647 nm per cycle. One lap takes 0.500 s, so the model film grows at 0.129 nm/s.

## Comments on the responses

Every change below starts from this same condition. The reaction rate in each zone is taken as proportional to the partial pressure of its reactant, so doubling the pressure halves the time constant.

### Change 1: double the partial pressure of A

**Reasoning.** More free sites are filled, so $g$ rises. But dose B completes at most a fraction $b$ of all sites, even if every site is occupied when it begins. The gain must therefore stay below $b/g-1$, which is 15.8 %.

**Calculation.** The exposure $x$ doubles and $a$ becomes $1-(1-a)^2=$ 0.918. The reciprocal form gives $g=$ 0.380, a rise of 11.9 %.

**Margin warning on slopes.** For a small pressure change, the chain rule gives

$$\frac{\partial\ln g}{\partial\ln x}=\frac ga\,\frac{x}{e^x-1}.$$

Its value here is 0.239. Extending this slope to a doubling would predict a rise of 23.9 %, above even the ceiling just found. A doubling needs the full formula.

### Change 2: double the partial pressure of B

**Reasoning.** The sign is again positive, but the ceiling is now $a$ instead of $b$. The possible gain is $a/g-1$, or 110 %. Dose B also has the larger relative response, because it finds more sites ready than dose A does. The effect should exceed that of change 1.

**Calculation.** The exposure $y$ doubles, $b$ becomes 0.632, and $g$ becomes 0.504. The rise is 48.4 %, more than three times the rise from doubling A.

### Change 3: double the speed

**Reasoning.** Both exposures halve, so the growth per cycle falls. The number of cycles per second doubles, so the sign of the response in nm/s requires a comparison. For $z>0$,

$$\tanh z=\frac{2\tanh(z/2)}{1+\tanh^2(z/2)}<2\tanh\frac z2 .$$

Halving an exposure therefore leaves more than half of the corresponding $\tanh$. The harmonic mean inherits this property: $g$ keeps more than half its value, and the growth rate in time rises.

There is also a ceiling. Since $\coth z>1/z$ for $z>0$,

$$g<\frac{xy}{x+y}.$$

The right-hand side is proportional to the inverse speed. Multiplied by the number of cycles per second, it gives a bound independent of speed. This bound is approached as the speed tends to infinity, and it lies 5.11 % above the starting growth rate.

**Calculation.** The new value is $g=$ 0.176, a change of −48.1 % per cycle. The growth rate becomes 0.134 nm/s, a change of 3.76 %. Doubling the speed thus buys little of the doubling in cycle frequency.

**At "approached geometrically".** The ratio $r$ rises from 0.174 to 0.417, so more cycles are needed to settle. The time needed is unchanged. At corresponding points of successive laps, the deviation decays with time constant $t_c/(x+y)$, where $t_c$ is the lap time. Both $t_c$ and $x+y$ scale as the inverse speed. The constant is 0.286 s before and after the change.

### Change 4: exchange the two time constants

**Reasoning.** Suppose the partial pressures are adjusted so that $\tau_A$ and $\tau_B$ exchange their values. This exchanges $a$ and $b$. Both $g$ and $r$ are symmetric in these fractions, so neither changes. The stored zinc does change: a weaker dose A followed by a stronger dose B leaves fewer occupied sites.

**Calculation.** The growth remains at $g=$ 0.340. The occupied fraction after dose B falls from 0.524 to 0.136. The steady GPC alone therefore cannot tell which half-reaction is the less complete one.

### Change 5: start from an occupied surface

**Reasoning.** The recursion has one fixed point, whatever the starting coverage. The steady GPC has zero response, but the total thickness keeps a finite offset. Compare a fully occupied start with a fully free one. The difference in occupied fraction is 1 before the first dose A and $1-a$ after it. Dose B converts the part $b(1-a)$ into additional oxide, and each later cycle contributes $r$ times the preceding amount. The sum is

$$\frac{b(1-a)}{1-r}=1-\phi^* .$$

The offset is positive and smaller than one saturated step. The initially occupied surface supplies one extra zinc atom per site, but it also blocks later uptake amounting to $\phi^*$ per site.

**Calculation.** The long-run gain is 0.136 of a saturated step, or 0.0260 nm of completed oxide.

## The responses side by side

| Condition | $a$ | $b$ | $g$ | Change of $g$ (%) | $r$ | Growth rate (nm/s) |
|---|---|---|---|---|---|---|
| Start | 0.713 | 0.393 | 0.340 | 0 | 0.174 | 0.129 |
| A pressure doubled | 0.918 | 0.393 | 0.380 | 11.9 | 0.0498 | 0.145 |
| B pressure doubled | 0.713 | 0.632 | 0.504 | 48.4 | 0.105 | 0.192 |
| Speed doubled | 0.465 | 0.221 | 0.176 | −48.1 | 0.417 | 0.134 |
| Time constants exchanged | 0.393 | 0.713 | 0.340 | 0 | 0.174 | 0.129 |
| Occupied start | 0.713 | 0.393 | 0.340 | 0 | 0.174 | 0.129 |

The last two columns refer to the approach to the limit cycle and to growth on it. Among these changes, doubling the pressure of B gives the largest increase in growth rate. It strengthens the dose with the smaller conversion, which is also the dose that finds the larger fraction of sites ready to react.